# Hf–O distances in fluorite with antiparallel oxygen columns

## Question

Cubic hafnia, HfO$_2$, has the fluorite structure with lattice constant $a$. Hf atoms occupy the corners and face centres of the cube. O atoms occupy the centres of the eight small cubes of edge $a/2$, and so form columns along $z$.

Each O column is now moved rigidly along $z$ by $sd$, with $d>0$ and $s=+1$ or $-1$. Columns separated by $a/2$ along $x$ or $y$ have opposite signs, so the signs form a checkerboard in the $xy$ plane. The Hf atoms and the cell stay fixed. The algebra is in atomic units; numerical lengths are in nm.

## (a) The undistorted crystal

**Find the vectors from an Hf atom to its nearest O atoms for $d=0$, and their common length $r_0$.**

*Model answer.* Put the Hf atom at the origin. Eight small cubes meet there, and their centres lie at

$$
\left(\pm\frac a4,\ \pm\frac a4,\ \pm\frac a4\right),
$$

with all eight sign combinations. Each squared length is the sum of three equal terms:

$$
r_0^2=3\left(\frac a4\right)^2=\frac{3a^2}{16},
\qquad r_0=\frac{\sqrt3}{4}\,a .
$$

## (b) The displaced columns

**Show that, for $0<d<a/4$, the eight squared distances become $3a^2/16+d^2\pm ad/2$, with four bonds for each sign.**

*Model answer.* The eight O atoms belong to four columns, at $(x,y)=(\pm a/4,\pm a/4)$. Each column supplies one atom above the Hf plane and one below it. After the displacement their heights are

$$
z_{\rm above}=\frac a4+sd,\qquad z_{\rm below}=-\frac a4+sd .
$$

For $s=+1$ the upper atom moves away from the plane and the lower one approaches it. For $s=-1$ these roles are exchanged. Since $d<a/4$, neither atom crosses the plane, and in both cases the two values of $|z|$ are $a/4+d$ and $a/4-d$.

The horizontal part of the squared distance is unchanged:

$$
x^2+y^2=2\left(\frac a4\right)^2=\frac{a^2}{8}.
$$

Adding the vertical part and expanding the square gives

$$
r_\pm^2=\frac{a^2}{8}+\left(\frac a4\pm d\right)^2
=\frac{a^2}{8}+\frac{a^2}{16}\pm\frac{ad}{2}+d^2
=\frac{3a^2}{16}+d^2\pm\frac{ad}{2}.
$$

Every column contributes one long bond $r_+$ and one short bond $r_-$. Four columns therefore give four of each. All Hf sites are equivalent in fluorite, and the argument holds for either sign of each column, so the result applies to every Hf atom.

## (c) Range of the result

**Explain why $d<a/4$ is needed for these eight atoms to remain the nearest ones. What happens to the two lengths as $d$ approaches $a/4$? How many short bonds does each O atom have?**

*Model answer.* There are two sets of competitors. The first consists of the next atoms in the same four columns. The closest of these has $|z|=3a/4-d$ and the same horizontal distance as before. It lies beyond the long bond if

$$
\frac{3a}{4}-d>\frac a4+d
\quad\Longleftrightarrow\quad d<\frac a4 .
$$

The second set lies in more distant columns, whose squared horizontal distance is at least $(9+1)a^2/16=5a^2/8$. Their height is at least $a/4-d$. Their squared distance therefore exceeds $r_+^2$ by at least

$$
\frac{5a^2}{8}+\left(\frac a4-d\right)^2-\frac{a^2}{8}-\left(\frac a4+d\right)^2
=\frac{a^2}{2}-ad,
$$

which is positive for $d<a/2$. The first condition is the stricter one.

As $d\to a/4$, the short bonds become horizontal, with $r_-^2\to a^2/8$, while $r_+^2\to3a^2/8$. At that point the next atoms in the columns are as close as the long-bonded ones, and the division into eight neighbours and the rest breaks down.

An O atom has four Hf neighbours, two at height $+a/4$ relative to its undisplaced site and two at $-a/4$. Moving the O atom along $z$ brings it closer to one pair and away from the other. It therefore has two short and two long bonds.

## (d) What the antiparallel order does

**Would the distances change if all columns moved in the same direction? Compare the short bonds and the net O displacement in the two cases. Does the energy of the checkerboard crystal depend on the sign of $d$?**

*Model answer.* The eight nearest Hf-O distances would not change, because part (b) never used a relation between the signs of different columns. Distances between O atoms in neighbouring columns do depend on that relation. The order of the signs decides where the short bonds point.

Let $h=a/4-d$. In a column of sign $s$ the short bond ends at height $-sh$. If the columns at $(a/4,a/4)$ and $(-a/4,-a/4)$ have $s=+1$ and the other two have $s=-1$, the short-bond vectors are

$$
\left(\frac a4,\frac a4,-h\right),\quad
\left(-\frac a4,-\frac a4,-h\right),\quad
\left(-\frac a4,\frac a4,h\right),\quad
\left(\frac a4,-\frac a4,h\right).
$$

They sum to zero. One pair lies below the Hf atom and the other above it, on crossed diagonals, so the four O atoms form a tetrahedron, flattened along $z$ because $h<a/4$. The cell contains equal numbers of O atoms moved up and down. With equal effective charges on the O atoms, the displacements produce no net dipole.

If every column has $s=+1$, all four short bonds point down. Their horizontal parts cancel, and their sum has magnitude $4h=a-4d$. The eight O atoms in the cell have a total displacement $8d$, which gives a dipole. The same eight Hf-O distances can thus belong to a polar or a nonpolar arrangement.

For the energy, translate the checkerboard crystal by $(a/2,0,a/2)$. This carries Hf sites into Hf sites and each O column into a neighbouring one of opposite sign. The crystals with $d$ and $-d$ are therefore the same crystal in different positions, and $E(d)=E(-d)$. If $E$ is smooth, it has no term linear in $d$, and the sign of its quadratic term, if that term is not zero, decides whether the cubic structure is stable against a small displacement of this kind. The bond lengths alone do not supply that sign.

## (e) Small displacements

**Find the difference and the mean of the two bond lengths to leading order in $d$ beyond the undistorted crystal.**

*Model answer.* From part (a), $a=4r_0/\sqrt3$, so $ad/2=2r_0d/\sqrt3$. With $\delta=d/r_0$,

$$
r_\pm=r_0\sqrt{1+\varepsilon_\pm},\qquad
\varepsilon_\pm=\pm\frac{2\delta}{\sqrt3}+\delta^2 .
$$

Use $\sqrt{1+\varepsilon}=1+\varepsilon/2-\varepsilon^2/8+\dots$. To second order in $\delta$, $\varepsilon_\pm^2=4\delta^2/3$, and hence

$$
r_\pm\approx r_0\left(1\pm\frac{\delta}{\sqrt3}+\frac{\delta^2}{2}-\frac{\delta^2}{6}\right)
=r_0\pm\frac{d}{\sqrt3}+\frac{d^2}{3r_0}.
$$

The linear term is the displacement projected on the bond, which makes an angle of cosine $1/\sqrt3$ with $z$. The quadratic term lengthens both bonds equally. Therefore

$$
r_+-r_-\approx\frac{2d}{\sqrt3},\qquad
\frac{r_++r_-}{2}\approx r_0+\frac{d^2}{3r_0}.
$$

Replacing $d$ by $-d$ exchanges $r_+$ and $r_-$. The difference is thus odd in $d$ and the mean is even, so the neglected terms are of order $d^3$ and $d^4$ respectively.

## (f) Numerical example

**Evaluate the bond lengths for $a=0.510$ nm and $d=0.025$ nm, rough values typical of tetragonal hafnia. Compare them with part (e).**

*Model answer.* The displacement is well below $a/4=0.1275$ nm. The three terms are

$$
\frac{3a^2}{16}=0.048769,\qquad d^2=0.000625,\qquad
\frac{ad}{2}=0.006375\quad(\text{nm}^2).
$$

Thus

$$
r_-^2=0.048769+0.000625-0.006375=0.043019\ \text{nm}^2,
$$

$$
r_+^2=0.048769+0.000625+0.006375=0.055769\ \text{nm}^2 .
$$

The square roots are $r_-=0.2074$ nm (2.074 Å) and $r_+=0.2362$ nm (2.362 Å), compared with $r_0=0.2208$ nm.

The difference is 0.02874 nm, and the estimate $2d/\sqrt3$ gives 0.02887 nm, about 0.4% more than the full value. The mean is 0.22178 nm by both routes, to the digits shown. The lengthening of the mean, about 0.0009 nm, is small beside the splitting because it is second order in $d$.

## (g) Effects left out

**For the same $a$ and $d$, estimate the effects of (i) a tetragonal cell with $c/a_t=1.02$ at fixed volume; (ii) vibration at 358 K, with independent isotropic oscillators of energy 0.040 eV for O and 0.020 eV for Hf; (iii) a field of 2 MV/cm along $z$, with a lattice contribution of 25 to the relative permittivity and an effective charge of $-2.5e$ on each O. In (iii), let all O atoms shift together relative to Hf. Relate the results to real capacitors.**

*Model answer.* (i) Fixed volume means $a_t^2c=a^3$, so $a_t=a/1.02^{1/3}=0.5066$ nm and $c=0.5168$ nm. The argument of part (b) now gives

$$
r_\pm^2=\frac{a_t^2}{8}+\left(\frac c4\pm d\right)^2 .
$$

The short bond changes by $-0.00018$ nm and the long one by $+0.00020$ nm. The changes are small because the horizontal part shrinks while the vertical part grows.

(ii) An oscillator of mass $M$ and frequency $\omega$ has mean energy $(\omega/2)\coth(\omega/2k_BT)$. Half of this is potential energy, $M\omega^2\langle x^2\rangle/2$, so

$$
\langle x^2\rangle=\frac{1}{2M\omega}\coth\frac{\omega}{2k_BT}.
$$

The rms motions per direction are 0.0076 nm for O and 0.0043 nm for Hf. To first order, a bond length responds to the relative motion along the bond. Independent variances add, giving a spread of

$$
\sqrt{0.0076^2+0.0043^2}\ \text{nm}\approx0.0087\ \text{nm}.
$$

The splitting is 3.3 times this spread. Here $d$ is the mean displacement, so vibration blurs the two lengths without removing the difference between their averages. Positively correlated motion of Hf and O would reduce the spread.

(iii) In atomic units the lattice polarization is $P=25E/(4\pi)$. Restoring units gives 4.43 μC/cm², or 0.276 $e$/nm². Eight O atoms in the volume $V=a^3=0.1327$ nm³ shift by

$$
u=\frac{PV}{8\times2.5\,e}
=\frac{0.276\times0.1327}{20}\ \text{nm}=0.0018\ \text{nm},
$$

against the field. The displacements of the two kinds of column now have magnitudes $d+u$ and $d-u$. Each bond length splits again, into 0.2065 and 0.2083 nm for the short bonds and 0.2350 and 0.2373 nm for the long ones. The largest change is 0.0012 nm, about 4% of the original splitting.

The field, temperature and material constants are assumed values, not data for a particular hafnia capacitor. At fixed field and effective charge, the shift $u$ is proportional to the lattice permittivity along $z$, so a smaller permittivity would give a smaller shift. For a tetragonal film, the estimates show how much a cell distortion, vibration and a field of the stated sizes change the bond lengths. The response of a tetragonal crystal depends on the direction of the field, so the third estimate holds only for a field along $z$ and the permittivity assumed. Strain, defects and grain boundaries in a real film are not included. The bond pattern itself fails if the film is in another phase. In monoclinic hafnia, the stable bulk phase at room temperature, and in the polar orthorhombic phase used in ferroelectric memories, Hf has seven near O neighbours, and the four-plus-four pattern does not apply. The values behind these estimates are collected in the numerical output.

## Computed results

```
INPUTS (rough values)
lattice constant a = 0.510 nm
column displacement d = 0.025 nm
largest allowed displacement a/4 = 0.1275 nm
SPLIT OF THE DISTANCES
3a^2/16 = 0.048769 nm^2
d^2 = 0.000625 nm^2
ad/2 = 0.006375 nm^2
short squared distance = 0.043019 nm^2
long squared distance = 0.055769 nm^2
undistorted bond r0 = 0.22084 nm
short bond = 0.20741 nm = 2.0741 angstrom
long bond = 0.23615 nm = 2.3615 angstrom
bond difference = 0.02874 nm
small-d estimate of difference = 0.02887 nm
mean bond = 0.22178 nm
small-d estimate of mean = 0.22178 nm
ORDER OF THE COLUMNS
net O displacement per cell, uniform = 0.200 nm
net O displacement per cell, checkerboard = 0.000 nm
short-bond vector sum, uniform = 0.410 nm
NEGLECTED: TETRAGONAL CELL
c/a = 1.02, a_t = 0.50664 nm, c = 0.51678 nm
short bond = 0.20723 nm, long bond = 0.23635 nm
change of short bond = -0.00018 nm
change of long bond = 0.00020 nm
NEGLECTED: VIBRATION
temperature = 358 K, kT = 0.03085 eV
oscillator energies: O 0.040 eV, Hf 0.020 eV
masses: O 15.999 u, Hf 178.49 u
rms motion per direction: O 0.00757 nm, Hf 0.00432 nm
rms spread along a bond = 0.00871 nm
bond difference / rms spread = 3.30 (no unit)
NEGLECTED: ELECTRIC FIELD
field = 2.0 MV/cm
lattice permittivity = 25 (relative)
effective O charge = -2.5 e
polarization = 4.43 uC/cm2
common O shift u = 0.00183 nm
four bond lengths = 0.20651, 0.20832, 0.23497, 0.23734 nm
largest bond change = 0.00119 nm
```
